**Phonon energy from the ratio of remote-phonon absorption rates at 300 K and 200 K**

For an electron at the bottom of the lowest subband, the remote-phonon rate is $W=C\,N(E,T)$, where $N$ is the mean phonon number, $E$ the phonon energy and $C$ a temperature-independent constant. The ratio $R=W(300\text{ K})/W(200\text{ K})$ then gives $E=k(600\text{ K})\ln u$ with $u=[(R-1)+\sqrt{(R-1)(R+3)}]/2$. The program asserts that this closed form agrees with a root search on explicit Boltzmann sums for four ratios, and that the ratio rises with energy over a scan from 1 to 200 meV. It also compares $N$ with the downward transition strength of an oscillator diagonalized on a grid, and the golden-rule prefactor with a sum over a two-dimensional wavevector grid. Further assertions cover the sensitivity $dE/dR$, the density response $dn/d\mu$ used for screening, and the $1/q$ form of the sheet potential. For $R=3.43$ the output gives $E=60.0$ meV, against 63.7 meV when $N$ is replaced by a Boltzmann factor. For a true 60 meV mode, a crude long-wavelength estimate of static screening raises the apparent energy to about 64 meV at $10^{11}$ cm⁻² and about 78 meV at $10^{12}$ cm⁻². These shifts are several times too large, because the electrons respond more weakly at the absorbed wavevector and the phonon frequency; with that response the apparent energies are about 60 and 63 meV. An acoustic background, set to 10% for illustration, lowers the apparent energy to 53.4 meV.

## Numerical check

```python
"""Phonon energy from the temperature ratio of a remote-phonon absorption rate.

Result under test: an electron at the bottom of the lowest 2D subband only absorbs, with
rate W(T) = C*N(E,T), N = 1/(exp(E/kT)-1).  For temperature-independent C and
R = W(300 K)/W(200 K),
    E = k*(600 K)*ln(u),  u = [(R-1) + sqrt((R-1)(R+3))]/2.
E: phonon energy (meV), k: Boltzmann constant (meV/K), N: mean phonon number.
The last part gives rough estimates of effects that this model neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

K_MEV = const.k / const.e * 1e3
T_HOT, T_COLD, T_STAR = 300.0, 200.0, 600.0
R_GIVEN = 3.43


def bose(energy, temp):
    return 1.0 / np.expm1(energy / (K_MEV * temp))


def u_from_ratio(ratio):
    return 0.5 * ((ratio - 1) + np.sqrt((ratio - 1) * (ratio + 3)))


def infer_energy(ratio):
    return K_MEV * T_STAR * np.log(u_from_ratio(ratio))


def occupation_sum(energy, temp):
    """Mean phonon number from its definition as a Boltzmann average."""
    n = np.arange(4000)
    weight = np.exp(-n * energy / (K_MEV * temp))
    return np.sum(n * weight) / np.sum(weight)


def ratio_from_sums(energy):
    return occupation_sum(energy, T_HOT) / occupation_sum(energy, T_COLD)


def root_energy(ratio):
    return brentq(lambda e: ratio_from_sums(e) - ratio, 5.0, 300.0, xtol=1e-11)


energy = infer_energy(R_GIVEN)
u = u_from_ratio(R_GIVEN)

# Test: closed form against root search on explicit sums, for several ratios
for ratio in (1.7, 2.5, R_GIVEN, 8.0):
    assert abs(root_energy(ratio) - infer_energy(ratio)) < 1e-6
assert abs(energy - 60.0) < 0.5

# Test: the ratio rises steadily with energy and starts from 3/2
scan = np.array([ratio_from_sums(e) for e in np.linspace(1.0, 200.0, 200)])
assert np.all(np.diff(scan) > 0) and abs(scan[0] - 1.5) < 0.02

# Test: thermal downward strength of a grid-diagonalized oscillator equals N
step = 0.2
x = np.arange(-60, 61) * step
diff = np.subtract.outer(np.arange(121), np.arange(121))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (1 - 2 * (np.abs(diff) % 2)) / (2 * step**2)
levels, states = np.linalg.eigh(kinetic + np.diag(x**2 / 2))
levels, states = levels[:30], states[:, :30]
position = states.T @ (x[:, None] * states)
for temp in (T_HOT, T_COLD):
    weight = np.exp(-(levels - levels[0]) * energy / (K_MEV * temp))
    weight /= weight.sum()
    down = sum(weight[n] * 2 * position[n - 1, n]**2 for n in range(1, 30))
    assert abs(down / bose(energy, temp) - 1) < 1e-6

# Test: golden-rule sum over q (hbar = m = E = 1, per unit N) picks one |q|.
# The peak of finite width replaces the delta function: error of order width^2.
def coupling_sq(q):
    return np.exp(-q) / q


dq, width = 0.01, 0.02
axis = (np.arange(-200, 200) + 0.5) * dq
q_abs = np.hypot(axis[:, None], axis[None, :])
peak = np.exp(-0.5 * ((q_abs**2 / 2 - 1) / width)**2)
peak /= width * np.sqrt(2 * np.pi)
rate_sum = 2 * np.pi * np.sum(coupling_sq(q_abs) * peak) * dq**2 / (2 * np.pi)**2
assert abs(rate_sum / coupling_sq(np.sqrt(2.0)) - 1) < 3e-3

# Test: sensitivity against finite differences of the root search
slope = K_MEV * T_STAR / (u * (1 - 1 / (u + 1)**2))
slope_fd = (root_energy(R_GIVEN + 1e-3) - root_energy(R_GIVEN - 1e-3)) / 2e-3
assert abs(slope / slope_fd - 1) < 1e-4

# Boltzmann shortcut (drops the -1 in N)
energy_boltz = K_MEV * T_STAR * np.log(R_GIVEN)
assert energy_boltz > energy

# ---- Neglected effects, rough Si/SiO2 parameters, true mode at 60 meV ----
E_TRUE = 60.0
MASS = 0.19 * const.m_e
VALLEYS, EPS_SI, EPS_OX = 2, 11.7, 3.9
q0 = np.sqrt(2 * MASS * E_TRUE * 1e-3 * const.e) / const.hbar       # 1/m
DOS = 2 * VALLEYS * MASS / (2 * np.pi * const.hbar**2)              # 1/(J m^2)
r_true = bose(E_TRUE, T_HOT) / bose(E_TRUE, T_COLD)


def screening_q(density, temp):
    """Static 2D screening wavevector (1/m) for sheet density in 1/m^2."""
    dn_dmu = DOS * -np.expm1(-density / (DOS * const.k * temp))
    return const.e**2 * dn_dmu / (const.epsilon_0 * (EPS_SI + EPS_OX))


def screen_factor(density, temp):
    return (q0 / (q0 + screening_q(density, temp)))**2


def empty_fraction(density, temp):
    fugacity = np.expm1(density / (DOS * const.k * temp))
    return 1 / (1 + fugacity * np.exp(-E_TRUE / (K_MEV * temp)))


# Test: dn/dmu from numerical Fermi integrals (energies in kT, density in D*kT)
def fermi_density(mu):
    return quad(lambda e: 1 / (np.exp(e - mu) + 1), 0, 60, epsabs=1e-12)[0]


for mu in (-2.0, 0.5):
    dn = (fermi_density(mu + 1e-3) - fermi_density(mu - 1e-3)) / 2e-3
    assert abs(dn / (1 - np.exp(-fermi_density(mu))) - 1) < 1e-5

# Test: 2D transform of 1/r is 2*pi/q (weak damping 0.01 makes it converge)
r = np.linspace(0, 2000, 200001)
f = j0(r) * np.exp(-0.01 * r)
assert abs((f.sum() - 0.5 * (f[0] + f[-1])) * (r[1] - r[0]) - 1) < 1e-3

E_SECOND = 150.0
r_second = ((bose(E_TRUE, T_HOT) + bose(E_SECOND, T_HOT))
            / (bose(E_TRUE, T_COLD) + bose(E_SECOND, T_COLD)))
SOFTENING = 0.01
r_soft = bose(E_TRUE * (1 - SOFTENING), T_HOT) / bose(E_TRUE, T_COLD)
SHARE = 0.10   # acoustic rate / remote rate at 300 K, proportional to T
r_acoustic = (1 + SHARE) / (1 / r_true + SHARE * T_COLD / T_HOT)
assert infer_energy(r_second) > E_TRUE and infer_energy(r_soft) > E_TRUE
assert infer_energy(r_acoustic) < E_TRUE

print(f"Given rate ratio R: {R_GIVEN:.2f}")
print(f"k*300 K: {K_MEV*T_HOT:.3f} meV")
print(f"k*200 K: {K_MEV*T_COLD:.3f} meV")
print(f"k*600 K: {K_MEV*T_STAR:.3f} meV")
print(f"(R-1)(R+3): {(R_GIVEN-1)*(R_GIVEN+3):.4f}")
print(f"Square root of it: {np.sqrt((R_GIVEN-1)*(R_GIVEN+3)):.4f}")
print(f"u: {u:.4f}")
print(f"ln u: {np.log(u):.4f}")
print(f"Inferred phonon energy: {energy:.2f} meV")
print(f"Same energy as frequency: {energy*1e-3*const.e/const.h/1e12:.2f} THz")
print(f"Root search on explicit sums: {root_energy(R_GIVEN):.2f} meV")
print(f"N at 300 K for inferred energy: {bose(energy, T_HOT):.5f}")
print(f"N at 200 K for inferred energy: {bose(energy, T_COLD):.5f}")
print(f"Ratio of the two N: {bose(energy, T_HOT)/bose(energy, T_COLD):.4f}")
print(f"Sensitivity dE/dR: {slope:.2f} meV per unit R")
print(f"Energy uncertainty from R +/- 0.005: {slope*0.005:.3f} meV")
print(f"ln R: {np.log(R_GIVEN):.4f}")
print(f"Boltzmann shortcut energy: {energy_boltz:.2f} meV")
print(f"Shortcut error: {energy_boltz-energy:.2f} meV")
print("-- Neglected effects, true mode energy", E_TRUE, "meV --")
print(f"Mass: {MASS/const.m_e:.2f} m0; valleys: {VALLEYS}")
print(f"Relative permittivities Si, SiO2: {EPS_SI}, {EPS_OX}")
print(f"Ratio R for the true mode alone: {r_true:.4f}")
print(f"Absorbed wavevector q0: {q0*1e-9:.3f} 1/nm")
print(f"Density of states D: {DOS*const.e*1e-4:.3e} 1/(eV cm2)")
for n_cm in (1e11, 1e12):
    n_m = n_cm * 1e4
    s_hot, s_cold = screen_factor(n_m, T_HOT), screen_factor(n_m, T_COLD)
    b_hot, b_cold = empty_fraction(n_m, T_HOT), empty_fraction(n_m, T_COLD)
    r_screen, r_block = r_true * s_hot / s_cold, r_true * b_hot / b_cold
    assert r_screen > r_true and r_block < r_true
    print(f"Sheet density: {n_cm:.0e} 1/cm2")
    print(f"  qs at 300 K, 200 K: {screening_q(n_m, T_HOT)*1e-9:.3f}, "
          f"{screening_q(n_m, T_COLD)*1e-9:.3f} 1/nm")
    print(f"  screening factor at 300 K, 200 K: {s_hot:.3f}, {s_cold:.3f}")
    print(f"  R with screening: {r_screen:.3f}")
    print(f"  apparent energy, screening: {infer_energy(r_screen):.1f} meV")
    print(f"  empty final states at 300 K, 200 K: {b_hot:.4f}, {b_cold:.4f}")
    print(f"  apparent energy, blocking: {infer_energy(r_block):.2f} meV")
print(f"Second mode energy (equal coupling): {E_SECOND:.0f} meV")
print(f"  R: {r_second:.3f}; apparent energy: {infer_energy(r_second):.1f} meV")
print(f"Mode softening from 200 K to 300 K: {SOFTENING*100:.0f} %")
print(f"  R: {r_soft:.3f}; apparent energy: {infer_energy(r_soft):.1f} meV")
print(f"Acoustic rate / remote rate at 300 K: {SHARE*100:.0f} %")
print(f"  R: {r_acoustic:.3f}; apparent energy: {infer_energy(r_acoustic):.1f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
Given rate ratio R: 3.43
k*300 K: 25.852 meV
k*200 K: 17.235 meV
k*600 K: 51.704 meV
(R-1)(R+3): 15.6249
Square root of it: 3.9528
u: 3.1914
ln u: 1.1605
Inferred phonon energy: 60.00 meV
Same energy as frequency: 14.51 THz
Root search on explicit sums: 60.00 meV
N at 300 K for inferred energy: 0.10887
N at 200 K for inferred energy: 0.03174
Ratio of the two N: 3.4300
Sensitivity dE/dR: 17.18 meV per unit R
Energy uncertainty from R +/- 0.005: 0.086 meV
ln R: 1.2326
Boltzmann shortcut energy: 63.73 meV
Shortcut error: 3.73 meV
-- Neglected effects, true mode energy 60.0 meV --
Mass: 0.19 m0; valleys: 2
Relative permittivities Si, SiO2: 11.7, 3.9
Ratio R for the true mode alone: 3.4300
Absorbed wavevector q0: 0.547 1/nm
Density of states D: 1.587e+14 1/(eV cm2)
Sheet density: 1e+11 1/cm2
  qs at 300 K, 200 K: 0.044, 0.066 1/nm
  screening factor at 300 K, 200 K: 0.856, 0.796
  R with screening: 3.687
  apparent energy, screening: 64.2 meV
  empty final states at 300 K, 200 K: 0.9976, 0.9989
  apparent energy, blocking: 59.92 meV
Sheet density: 1e+12 1/cm2
  qs at 300 K, 200 K: 0.398, 0.564 1/nm
  screening factor at 300 K, 200 K: 0.335, 0.243
  R with screening: 4.737
  apparent energy, screening: 78.4 meV
  empty final states at 300 K, 200 K: 0.9736, 0.9866
  apparent energy, blocking: 59.22 meV
Second mode energy (equal coupling): 150 meV
  R: 3.507; apparent energy: 61.3 meV
Mode softening from 200 K to 300 K: 1 %
  R: 3.519; apparent energy: 61.5 meV
Acoustic rate / remote rate at 300 K: 10 %
  R: 3.071; apparent energy: 53.4 meV
ALL CHECKS PASSED
```
